# Decay of terrace-width perturbations when steps are fed from below: test program

```python
"""
Result under test: if each step of a vicinal surface is fed only by its lower
terrace, the terrace widths obey  d w[n]/d theta = w[n+1] - w[n],
so a Fourier mode exp(i*phi*n) evolves as exp((exp(i*phi)-1)*theta) and every
nonuniform mode of a periodic train decays at the rate 1-cos(phi) per monolayer.

Symbols: n numbers steps down the staircase; w[n] is the width of the terrace
below step n; theta = flux * time is the deposit in monolayers (ML); phi is the
phase advance per step; ell is the Ehrlich-Schwoebel length, row spacing times
(exp(barrier/kT)-1) if the attempt rates at the edge and on the terrace are equal;
u = (wavenumber along the step) * (mean terrace width).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.special import ive
from scipy.stats import poisson


def no_leak(w):
    return 0.0 * w


def grow(widths, theta, leak=no_leak):
    """Integrate step positions; leak(w) = part of w feeding the next lower step."""
    period = widths.sum()
    start = np.concatenate([[0.0], np.cumsum(widths)[:-1]])

    def gaps(x):
        return np.append(x[1:], x[0] + period) - x

    def velocity(_, x):
        w = gaps(x)
        return w - leak(w) + leak(np.roll(w, 1))

    run = solve_ivp(velocity, (0.0, theta), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    assert run.success
    return gaps(run.y[:, -1])


def fourier_solution(widths, theta):
    phi = 2 * np.pi * np.arange(len(widths)) / len(widths)
    return np.fft.ifft(np.fft.fft(widths) * np.exp((np.exp(1j * phi) - 1) * theta)).real


def poisson_solution(widths, theta):
    return sum(poisson.pmf(m, theta) * np.roll(widths, -m) for m in range(150))


# ---- Tests of the width equation, its modes and its real-space solution ----
rng = np.random.default_rng(7)
random_widths = rng.uniform(0.05, 2.0, 12)
for theta in (0.5, 3.0, 12.0):
    direct = grow(random_widths, theta)
    assert np.allclose(direct, fourier_solution(random_widths, theta), atol=1e-8)
    assert np.allclose(direct, poisson_solution(random_widths, theta), atol=1e-8)
history = [random_widths]
for _ in range(10):
    history.append(grow(history[-1], 0.4))
assert np.all(np.diff([w.min() for w in history]) > -1e-9)
assert np.all(np.diff([w.max() for w in history]) < 1e-9)

# ---- Feeding side and finite barrier: decay measured on a weakly modulated train ----
count, mode, duration = 12, 2, 4.0
angle = 2 * np.pi * mode / count
weak = 1 + 1e-4 * np.cos(angle * np.arange(count))


def measured_decay(leak):
    ratio = np.fft.fft(grow(weak, duration, leak))[mode] / np.fft.fft(weak)[mode]
    return -np.log(abs(ratio)) / duration


for share in (1.0, 0.5, 0.0):
    rate = measured_decay(lambda w: (1 - share) * w)
    assert abs(rate - (2 * share - 1) * (1 - np.cos(angle))) < 1e-5
for ell in (0.2, 1.0, 5.0):
    rate = measured_decay(lambda w: w**2 / (2 * (ell + w)))
    assert abs(rate - (1 - np.cos(angle)) * (ell / (ell + 1))**2) < 1e-5


# ---- Lattice random walk on one terrace, with a hindered hop over the edge ----
def hopping_matrix(rows, edge_factor):
    size = rows - 1
    matrix = 2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    matrix[-1, -1] = 1 + edge_factor
    return matrix


def descending_rows(rows, edge_factor, funnel=False):
    """Atoms (in rows per ML) that leave over the descending edge."""
    source = np.zeros(rows - 1)
    source[-1] = edge_factor
    chance = np.linalg.solve(hopping_matrix(rows, edge_factor), source)
    if funnel:
        chance[-1] = 1.0
    return chance.sum()


def lattice_rate_factor(rows, edge_factor, funnel=False):
    return 1 - (descending_rows(rows + 1, edge_factor, funnel)
                - descending_rows(rows - 1, edge_factor, funnel))


test_rows = 400
for ell_rows in (20, 200, 2000):
    formula = (ell_rows / (ell_rows + test_rows))**2
    # The continuum limit is reached up to corrections of order 1/rows.
    assert abs(lattice_rate_factor(test_rows, 1 / (1 + ell_rows)) - formula) < 1 / test_rows

mean_profile = quad(lambda z: z - z**2 / 2, 0, 1)[0]
mean_square_profile = quad(lambda z: (z - z**2 / 2)**2, 0, 1)[0]
lattice_profile = np.linalg.solve(hopping_matrix(test_rows, 0.0),
                                  np.ones(test_rows - 1)) / test_rows**2
assert abs(lattice_profile.mean() / mean_profile - 1) < 0.01
assert abs((lattice_profile**2).mean() / mean_square_profile - 1) < 0.02


# ---- Two-dimensional diffusion between wavy edges (width, flux, D all 1) ----
def wavy_step_velocity(u, phase, amplitude, harmonics=10, points=64):
    y = 2 * np.pi * np.arange(points) / points / u
    upper = amplitude * np.cos(u * y)
    upper_slope = -amplitude * u * np.sin(u * y)
    lower = 1 + amplitude * np.cos(u * y + phase)
    lower_slope = -amplitude * u * np.sin(u * y + phase)

    def basis(x):
        one, zero = np.ones(points), np.zeros(points)
        value, dx, dy = [one, x], [zero, one], [zero, zero]
        for m in range(1, harmonics + 1):
            k = m * u
            for radial, slope in ((np.exp(-k * x), -k), (np.exp(k * (x - 1)), k)):
                for wave, dwave in ((np.cos(k * y), -k * np.sin(k * y)),
                                    (np.sin(k * y), k * np.cos(k * y))):
                    value.append(radial * wave)
                    dx.append(slope * radial * wave)
                    dy.append(radial * dwave)
        return np.array(value).T, np.array(dx).T, np.array(dy).T

    value_up, dx_up, dy_up = basis(upper)
    _, dx_low, dy_low = basis(lower)
    system = np.vstack([value_up, dx_low - lower_slope[:, None] * dy_low])
    target = np.concatenate([-(upper - upper**2 / 2), -(1 - lower)])
    coefficients = np.linalg.lstsq(system, target, rcond=None)[0]
    speed = 1 - upper + (dx_up - upper_slope[:, None] * dy_up) @ coefficients
    return y, speed


def meander_rate(u, phase):
    return np.exp(1j * phase) / np.cosh(u) - 1 + u * np.tanh(u)


for u, phase in ((0.6, 0.0), (1.0, 2.0), (1.5, np.pi)):
    small = 1e-4
    y, speed = wavy_step_velocity(u, phase, small)
    response = 2 * np.mean(speed * np.exp(-1j * u * y)) / small
    assert abs(response - meander_rate(u, phase)) < 1e-3
# Strongly wavy edges: the mean advance still equals the mean width.
y, speed = wavy_step_velocity(1.0, 2.0, 0.15)
assert np.ptp(speed) > 0.05 and abs(speed.mean() - 1) < 1e-5

# ---- Random deposition: a landing atom moves one site to the next upper terrace ----
initial_sites = np.array([45, 40, 30, 20, 5, 10, 20, 30])
total_sites, replicas = initial_sites.sum(), 4000
sites = np.tile(initial_sites, (replicas, 1))
index = np.arange(replicas)
for event in range(1, 14 * total_sites + 1):
    landing = rng.integers(0, total_sites, replicas)
    terrace = (np.cumsum(sites, axis=1) <= landing[:, None]).sum(axis=1)
    sites[index, terrace] -= 1
    sites[index, terrace - 1] += 1
    if event == 2 * total_sites:
        # Tolerance: about five standard errors of the replica mean.
        assert np.allclose(sites.mean(axis=0), poisson_solution(initial_sites, 2.0), atol=0.45)
simulated_variance = sites.var(axis=0).mean()
expected_variance = total_sites / 8 * (1 - 1 / 8)
assert abs(simulated_variance / expected_variance - 1) < 0.05

# ---- Infinite train with uncorrelated initial widths ----
for theta in (1.0, 10.0, 100.0):
    weights = poisson.pmf(np.arange(400), theta)
    assert abs((weights**2).sum() / ive(0, 2 * theta) - 1) < 1e-8
assert abs(ive(0, 200.0) * np.sqrt(4 * np.pi * 100.0) - 1) < 0.01

# ---- Worked example: rough values in the regime of Ag(111) homoepitaxy ----
lattice_nm, miscut_deg, temperature, flux = 0.409, 2.0, 200.0, 0.02
diffusion_ev, barrier_ev, desorption_ev, attempt = 0.10, 0.13, 2.0, 1e12
step_length_nm, capture_number, meander_nm = 100.0, 3.0, 50.0
boltzmann_ev = constants.k / constants.e
neighbour = lattice_nm / np.sqrt(2)
row = neighbour * np.sqrt(3) / 2
site_area = neighbour * row
height = lattice_nm / np.sqrt(3)
width = height / np.tan(np.radians(miscut_deg))
thermal = boltzmann_ev * temperature
diffusion = 1.5 * neighbour**2 * attempt * np.exp(-diffusion_ev / thermal)

steps = 10
n = np.arange(steps)
slow_phi = 2 * np.pi / steps
example = width * (1 + 0.3 * np.cos(slow_phi * n) + 0.2 * np.cos(np.pi * n))

print("Ag(111)-like inputs (rough): lattice constant %.3f nm" % lattice_nm)
print("miscut %.1f deg, temperature %.0f K, flux %.3f ML/s" % (miscut_deg, temperature, flux))
print("diffusion barrier %.2f eV, extra edge barrier %.2f eV" % (diffusion_ev, barrier_ev))
print("desorption barrier %.1f eV, attempt rate %.0e 1/s" % (desorption_ev, attempt))
print("step height %.3f nm, row spacing %.3f nm" % (height, row))
print("site area %.4f nm^2, mean terrace width %.3f nm" % (site_area, width))
print("uniform step speed %.4f nm/s" % (flux * width))
print("number of steps %d, period of train %.1f nm" % (steps, steps * width))
print("relative amplitudes: ten-step wave 0.3, pairing 0.2 (inputs)")
slow_rate = 1 - np.cos(slow_phi)
print("slow-mode decay rate %.4f per ML, phi^2/2 = %.4f" % (slow_rate, slow_phi**2 / 2))
print("slow-mode e-folding deposit %.2f ML, time %.0f s"
      % (1 / slow_rate, 1 / slow_rate / flux))
print("pairing-mode decay rate %.4f per ML" % (1 - np.cos(np.pi)))
start_modes = np.fft.fft(example)
for theta in (0.0, 1.0, 5.0, 10.0, 20.0):
    now = grow(example, theta) if theta > 0 else example
    assert np.allclose(now, fourier_solution(example, theta), atol=1e-7)
    modes = np.abs(np.fft.fft(now) / np.where(np.abs(start_modes) > 1e-6, start_modes, np.inf))
    print("after %4.1f ML (%5.0f s): rms spread %.3f nm" % (theta, theta / flux, now.std()))
    print("  widths (nm): " + " ".join("%.2f" % w for w in now))
    pairing = "%.2e" % modes[5] if theta <= 5 else "below 1e-6"
    assert theta <= 5 or modes[5] < 1e-6
    print("  amplitude/initial: slow %.4f, pairing %s" % (modes[1], pairing))
turn = np.angle(np.fft.fft(grow(example, 1.0))[1] / start_modes[1])
drift = 1 - turn / slow_phi
assert abs(drift - (1 - np.sin(slow_phi) / slow_phi)) < 1e-7
print("slow pattern speed / step speed %.4f" % drift)
for theta in (10.0, 100.0):
    print("infinite random train, %.0f ML: rms/initial %.3f" % (theta, np.sqrt(ive(0, 2 * theta))))

print("Neglected effects for these numbers:")
for kelvin in (temperature, 300.0):
    edge_factor = np.exp(-barrier_ev / (boltzmann_ev * kelvin))
    ell = row * (1 / edge_factor - 1)
    print("%.0f K: edge length %.1f nm, descending fraction %.4f"
          % (kelvin, ell, width / (2 * (ell + width))))
    factor = (ell / (ell + width))**2
    rows = int(round(width / row))
    lattice_factor = lattice_rate_factor(rows, edge_factor)
    assert abs(factor - lattice_factor) < 1 / rows
    assert abs(lattice_rate_factor(rows, edge_factor, True) - lattice_factor) < 3 * edge_factor
    print("  decay-rate factor %.4f (lattice walk %.4f)" % (factor, lattice_factor))
print("one-row funnelling fraction %.4f (cancels in the rate)" % (row / width))
print("diffusion coefficient %.2e cm^2/s" % (diffusion * 1e-14))
peclet = flux * width**2 / diffusion
print("flux*width^2/D (quasi-static error scale) %.1e" % peclet)
print("mean adatom coverage %.1e ML" % (mean_profile * peclet))
islands = (capture_number * diffusion * mean_square_profile * peclet**2
           * width**2 / site_area**2 / flux)
print("islands per width^2 per ML if every pair is stable %.1e (assumed capture number %.0f)" % (islands, capture_number))
desorbed = mean_profile * width**2 / diffusion * attempt * np.exp(-desorption_ev / thermal)
print("desorbing fraction %.0e" % desorbed)
noise = np.sqrt(width * site_area / step_length_nm)
print("noise floor %.3f nm for steps %.0f nm long" % (noise, step_length_nm))
print("Monte Carlo width variance / predicted %.3f" % (simulated_variance / expected_variance))
u = 2 * np.pi * width / meander_nm
growth = meander_rate(u, 0.0).real
print("in-phase meander, wavelength %.0f nm: u = %.3f" % (meander_nm, u))
print("  growth rate %.3f per ML, gain in 10 ML %.1f (no edge smoothing)"
      % (growth, np.exp(10 * growth)))
print("all assertions hold")
```

Running it gives:

```
Ag(111)-like inputs (rough): lattice constant 0.409 nm
miscut 2.0 deg, temperature 200 K, flux 0.020 ML/s
diffusion barrier 0.10 eV, extra edge barrier 0.13 eV
desorption barrier 2.0 eV, attempt rate 1e+12 1/s
step height 0.236 nm, row spacing 0.250 nm
site area 0.0724 nm^2, mean terrace width 6.762 nm
uniform step speed 0.1352 nm/s
number of steps 10, period of train 67.6 nm
relative amplitudes: ten-step wave 0.3, pairing 0.2 (inputs)
slow-mode decay rate 0.1910 per ML, phi^2/2 = 0.1974
slow-mode e-folding deposit 5.24 ML, time 262 s
pairing-mode decay rate 2.0000 per ML
after  0.0 ML (    0 s): rms spread 1.971 nm
  widths (nm): 10.14 7.05 8.74 4.78 6.47 3.38 6.47 4.78 8.74 7.05
  amplitude/initial: slow 1.0000, pairing 1.00e+00
after  1.0 ML (   50 s): rms spread 1.199 nm
  widths (nm): 8.34 7.16 6.49 5.26 5.27 5.18 6.36 7.03 8.26 8.25
  amplitude/initial: slow 0.8261, pairing 1.35e-01
after  5.0 ML (  250 s): rms spread 0.552 nm
  widths (nm): 6.00 6.05 6.38 6.85 7.29 7.53 7.47 7.15 6.68 6.24
  amplitude/initial: slow 0.3848, pairing 4.54e-05
after 10.0 ML (  500 s): rms spread 0.212 nm
  widths (nm): 7.04 7.06 6.96 6.79 6.61 6.49 6.47 6.56 6.73 6.92
  amplitude/initial: slow 0.1481, pairing below 1e-6
after 20.0 ML ( 1000 s): rms spread 0.031 nm
  widths (nm): 6.79 6.81 6.80 6.78 6.76 6.73 6.72 6.72 6.74 6.77
  amplitude/initial: slow 0.0219, pairing below 1e-6
slow pattern speed / step speed 0.0645
infinite random train, 10 ML: rms/initial 0.300
infinite random train, 100 ML: rms/initial 0.168
Neglected effects for these numbers:
200 K: edge length 472.5 nm, descending fraction 0.0071
  decay-rate factor 0.9720 (lattice walk 0.9725)
300 K: edge length 38.0 nm, descending fraction 0.0755
  decay-rate factor 0.7207 (lattice walk 0.7255)
one-row funnelling fraction 0.0370 (cancels in the rate)
diffusion coefficient 3.79e-06 cm^2/s
flux*width^2/D (quasi-static error scale) 2.4e-09
mean adatom coverage 8.0e-10 ML
islands per width^2 per ML if every pair is stable 3.8e-04 (assumed capture number 3)
desorbing fraction 2e-46
noise floor 0.070 nm for steps 100 nm long
Monte Carlo width variance / predicted 1.011
in-phase meander, wavelength 50 nm: u = 0.850
  growth rate 0.310 per ML, gain in 10 ML 22.2 (no edge smoothing)
all assertions hold
```
